# Why Links Across a Dielectric Interface Need the Harmonic-Mean Permittivity: test program

```python
# Result under test: for Laplace's equation div(eps grad phi) = 0 on a uniform
# grid, with a dielectric interface midway between two nodes, the link crossing
# the interface must have the harmonic-mean permittivity 2*e1*e2/(e1+e2) if the
# grid is to give the exact capacitance of a layered capacitor.
# Symbols: e1, e2 relative permittivities; d1, d2 layer thicknesses (nm);
# h grid spacing (nm); S = d1/e1 + d2/e2 (nm), so that C/area = eps0/S.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.sparse import coo_matrix, diags
from scipy.sparse.linalg import spsolve


def harmonic(a, b):
    return 2 * a * b / (a + b)


def arithmetic(a, b):
    return (a + b) / 2


def geometric(a, b):
    return np.sqrt(a * b)


def layered_by_matching(thickness, eps):
    """Continuum solution phi = slope*z + offset in each layer, 0 to 1 V,
    from continuity of phi and of eps*slope at every interface."""
    n = len(eps)
    top = np.cumsum(thickness)
    m, rhs = np.zeros((2 * n, 2 * n)), np.zeros(2 * n)
    m[0, 1] = 1
    for j in range(n - 1):
        m[2 * j + 1, 2 * j:2 * j + 4] = [top[j], 1, -top[j], -1]
        m[2 * j + 2, 2 * j], m[2 * j + 2, 2 * j + 2] = eps[j], -eps[j + 1]
    m[-1, -2:] = [top[-1], 1]
    rhs[-1] = 1
    sol = np.linalg.solve(m, rhs)
    slope, offset = sol[0::2], sol[1::2]

    def potential(z):
        layer = np.minimum(np.searchsorted(top, z), n - 1)
        return slope[layer] * z + offset[layer]
    return eps[0] * slope[0], potential   # C/(area*eps0) in 1/nm, phi(z)


def chain(links, h):
    """Flux balance at the inner nodes of a line of links, ends at 0 and 1 V."""
    n = len(links)
    a = np.zeros((n + 1, n + 1))
    for i, g in enumerate(links):
        a[i:i + 2, i:i + 2] += g / h * np.array([[1, -1], [-1, 1]])
    phi = np.zeros(n + 1)
    phi[-1] = 1
    phi[1:-1] = np.linalg.solve(a[1:-1, 1:-1], -a[1:-1, -1])
    return (a @ phi)[-1], phi             # charge/(area*eps0) at 1 V, phi


def node_eps(e1, e2, d1, total, h):
    n = int(round(total / h))
    return np.where(np.arange(n + 1) < d1 / h, e1, e2)


def grid_capacitance(mean, e1, e2, d1, total, h):
    e = node_eps(e1, e2, d1, total, h)
    return chain(mean(e[:-1], e[1:]), h)


def solve_2d(eps, fixed, value, mean, column_width):
    """Flux balance on a square grid eps[ix, iz]; outer edges carry no flux.
    Returns phi and charge/(length*eps0) at every node."""
    idx = np.arange(eps.size).reshape(eps.shape)
    gz = mean(eps[:, :-1], eps[:, 1:]) * column_width[:, None]
    gx = mean(eps[:-1], eps[1:])
    i = np.concatenate([idx[:, :-1].ravel(), idx[:-1].ravel()])
    j = np.concatenate([idx[:, 1:].ravel(), idx[1:].ravel()])
    g = np.concatenate([gz.ravel(), gx.ravel()])
    w = coo_matrix((g, (i, j)), shape=(eps.size, eps.size)).tocsr()
    w = w + w.T
    a = (diags(np.asarray(w.sum(axis=1)).ravel()) - w).tocsr()
    held = np.flatnonzero(fixed.ravel())
    free = np.flatnonzero(~fixed.ravel())
    phi = value.astype(float).ravel().copy()
    rows = a[free]
    phi[free] = spsolve(rows[:, free].tocsc(), -(rows[:, held] @ phi[held]),
                        permc_spec="MMD_AT_PLUS_A")
    return phi.reshape(eps.shape), (a @ phi).reshape(eps.shape)


# ---------------- tests on random stacks ----------------
rng = np.random.default_rng(7)
for trial in range(20):
    e1, e2 = rng.uniform(1, 12, 2)
    below, above = rng.integers(0, 6, 2)
    h = rng.uniform(0.5, 5)
    d1, d2 = (below + 0.5) * h, (above + 0.5) * h
    total = d1 + d2
    exact, potential = layered_by_matching([d1, d2], [e1, e2])
    assert abs(exact * (d1 / e1 + d2 / e2) - 1) < 1e-10
    # the link value that the exact capacitance demands, found by root search
    links = np.array([e1] * below + [1.0] + [e2] * above)

    def mismatch(link):
        trial_links = links.copy()
        trial_links[below] = link
        return chain(trial_links, h)[0] / exact - 1
    needed = brentq(mismatch, 0.2, 40, xtol=1e-12)
    assert abs(needed / harmonic(e1, e2) - 1) < 1e-8
    # capacitance rises strictly with the crossing-link value
    scan = [mismatch(x) for x in np.linspace(0.3, 30, 40)]
    assert np.all(np.diff(scan) > 0)
    # node potentials and the eliminated interface potential
    links[below] = harmonic(e1, e2)
    c_grid, phi = chain(links, h)
    assert np.allclose(phi, potential(h * np.arange(len(phi))), atol=1e-10)
    middle = (e1 * phi[below] + e2 * phi[below + 1]) / (e1 + e2)
    assert abs(middle - potential(d1)) < 1e-10
    # error law of the arithmetic mean
    links[below] = arithmetic(e1, e2)
    lost = h * (e1 - e2) ** 2 / (2 * e1 * e2 * (e1 + e2))
    assert abs((1 / exact - 1 / chain(links, h)[0]) - lost) < 1e-9
    # arbitrary links: drops add in series
    any_links = rng.uniform(1, 9, 7)
    assert abs(chain(any_links, h)[0] * np.sum(h / any_links) - 1) < 1e-10
    # many interfaces, one in every link
    e = rng.uniform(1, 12, 8)
    thick = np.full(8, h)
    thick[[0, -1]] = h / 2
    many = layered_by_matching(thick, e)[0]
    assert abs(chain(harmonic(e[:-1], e[1:]), h)[0] / many - 1) < 1e-9

# layers side by side: crossing links carry no flux, any mean is exact
side = np.repeat(np.array([5.0] * 5 + [2.5] * 3)[:, None], 7, axis=1)
plates = np.zeros(side.shape, bool)
plates[:, [0, -1]] = True
volts = np.zeros(side.shape)
volts[:, -1] = 1
for mean in (harmonic, arithmetic):
    charge = solve_2d(side, plates, volts, mean, np.ones(8))[1]
    assert abs(charge[:, -1].sum() - (5 * 5.0 + 3 * 2.5) / 6) < 1e-10

# ---------------- worked stack ----------------
e_cap, e_low, d_cap, d_low, bias = 5.0, 2.5, 10.0, 50.0, 1.0
total = d_cap + d_low
exact, potential = layered_by_matching([d_cap, d_low], [e_cap, e_low])
S = 1 / exact
to_fF_um2 = const.epsilon_0 / 1e-9 * 1e3
print(f"cap: eps {e_cap}, {d_cap} nm; low-k: eps {e_low}, {d_low} nm")
print(f"bias {bias} V; S = {S:.4f} nm")
print(f"exact C/area = {exact*to_fF_um2:.5f} fF/um^2"
      f" = {exact*to_fF_um2*100:.3f} nF/cm^2")
for mean in (harmonic, arithmetic, geometric):
    print(f"{mean.__name__} mean of eps = {mean(e_cap, e_low):.5f}")
root = brentq(lambda x: chain([x, e_low, e_low], 20.0)[0] / exact - 1, 1, 9)
print(f"crossing-link eps found by root search (h=20 nm) = {root:.5f}")
for mean in (harmonic, arithmetic):
    c, phi = grid_capacitance(mean, e_cap, e_low, d_cap, total, 20.0)
    print(f"h=20 nm {mean.__name__}: node phi (V) = "
          + ", ".join(f"{v:.5f}" for v in bias * phi))
print(f"interface potential = {bias*potential(d_cap):.5f} V")
print("C/area (fF/um^2) and error (%) by grid and mean:")
for h in (20.0, 4.0, 0.8):
    for mean in (harmonic, arithmetic, geometric):
        c = grid_capacitance(mean, e_cap, e_low, d_cap, total, h)[0]
        err = 100 * (c / exact - 1)
        if mean is harmonic:
            assert abs(err) < 1e-8
        else:
            assert err > 0
        print(f" h={h:4.1f} nm {mean.__name__:10s} {c*to_fF_um2:.5f}"
              f" {abs(err) if abs(err) < 1e-8 else err:.4f}")
gap_exact = layered_by_matching([d_cap, d_low], [e_cap, 1.0])[0]
for h in (20.0, 4.0):
    c = grid_capacitance(arithmetic, e_cap, 1.0, d_cap, total, h)[0]
    print(f"air gap for low-k, h={h} nm: arithmetic error"
          f" {100*(c/gap_exact-1):.3f} %")

# ---------------- potential varying along the interface ----------------
width = 120.0
k = np.pi / width
phi_i = (e_low / np.sinh(k * d_low)
         / (e_cap / np.tanh(k * d_cap) + e_low / np.tanh(k * d_low)))


def profile(z):
    lower = phi_i * np.sinh(k * z) / np.sinh(k * d_cap)
    upper = (phi_i * np.sinh(k * (total - z))
             + np.sinh(k * (z - d_cap))) / np.sinh(k * d_low)
    return np.where(z < d_cap, lower, upper)


flux = e_cap * k * phi_i / np.tanh(k * d_cap)


def drop_error(h):
    drop = profile(d_cap + h / 2) - profile(d_cap - h / 2)
    return drop - flux * h / harmonic(e_cap, e_low)


drop_ratio = drop_error(4.0) / drop_error(2.0)
assert abs(drop_ratio - 8) < 0.05
print(f"sinusoidal case: period {2*width:.0f} nm along the interface")
print(f"link-drop error ratio, h=4 to h=2 nm: {drop_ratio:.3f}")
for mean, order_expected in ((harmonic, 2), (arithmetic, 1)):
    errors = []
    for h in (4.0, 4.0 / 3, 4.0 / 9):
        nx = int(round(width / h))
        column = node_eps(e_cap, e_low, d_cap, total, h)
        eps = np.tile(column, (nx + 1, 1))
        x, z = h * np.arange(nx + 1), h * np.arange(len(column))
        fixed = np.zeros(eps.shape, bool)
        fixed[[0, -1], :] = True
        fixed[:, [0, -1]] = True
        value = np.zeros(eps.shape)
        value[:, -1] = np.sin(k * x)
        phi = solve_2d(eps, fixed, value, mean, np.ones(nx + 1))[0]
        errors.append(np.abs(phi - np.outer(np.sin(k * x), profile(z))).max())
    order = np.log(errors[1] / errors[2]) / np.log(3)
    assert abs(order - order_expected) < 0.15
    print(f" {mean.__name__}: max error (V) at h=4, 4/3, 4/9 nm: "
          + ", ".join(f"{v:.2e}" for v in errors) + f"; order {order:.3f}")

# ---------------- size of what the plate model neglects ----------------


def line_over_plane(line_width, margin, h=4.0, metal=60.0):
    """C/(length*eps0) of a metal line over a plane; half of it is solved."""
    nx = int(round((line_width / 2 + margin) / h))
    nz = int(round((total + metal + margin) / h))
    x, z = h * np.arange(nx + 1), h * np.arange(nz + 1)
    eps = np.tile(np.where(z < d_cap, e_cap, e_low), (nx + 1, 1))
    line = np.outer(x <= line_width / 2, (z >= total) & (z <= total + metal))
    fixed = line.copy()
    fixed[:, 0] = True
    column_width = np.ones(nx + 1)
    column_width[0] = 0.5
    charge = solve_2d(eps, fixed, line, harmonic, column_width)[1]
    return 2 * charge[line].sum()


print("neglected effects (line metal 60 nm thick, 2D grid h=4 nm):")
for line_width in (1000.0, 40.0):
    c_line = line_over_plane(line_width, 800.0)
    box = abs(line_over_plane(line_width, 500.0) / c_line - 1)
    plate = line_width * exact
    assert box < 0.04 and c_line > plate
    print(f" width {line_width:.0f} nm: plate {plate*const.epsilon_0*1e9:.4f},"
          f" 2D {c_line*const.epsilon_0*1e9:.4f} fF/um,"
          f" excess {100*(c_line/plate-1):.0f} %, box {100*box:.1f} %")
skin, e_skin = 5.0, 4.0
damaged = layered_by_matching([d_cap, d_low - skin, skin],
                              [e_cap, e_low, e_skin])[0]
print(f" damaged skin {skin} nm, eps {e_skin} (rough): C changes"
      f" {100*(damaged/exact-1):+.2f} %")
n_cu = 8.5e28
fermi = const.hbar**2 * (3 * np.pi**2 * n_cu) ** (2 / 3) / (2 * const.m_e)
screen = np.sqrt(2 * const.epsilon_0 * fermi / (3 * n_cu * const.e**2)) * 1e9
print(f" Cu electron density {n_cu*1e-6:.1e} cm^-3 (rough):"
      f" screening length {screen:.4f} nm")
print(f" two Thomas-Fermi plates, electrons ending sharply: C changes {100*(S/(S+2*screen)-1):+.2f} %")
drift, warming = 1e-4, 80.0
print(f" eps drift {drift:.0e} per K (rough), {warming:.0f} K warmer:"
      f" C changes {100*drift*warming:.1f} % in size")
field_cap, field_low = (bias * exact / e * 10 for e in (e_cap, e_low))
breakdown = 5.0
print(f" fields: cap {field_cap:.4f}, low-k {field_low:.4f} MV/cm")
print(f" breakdown {breakdown} MV/cm (rough): {breakdown/field_low:.1f}"
      " times the flat-plate low-k field")
barrier = 3.0


def decay(z):
    height = (barrier - bias * float(potential(z))) * const.e
    return np.sqrt(2 * const.m_e * height) / const.hbar * 1e-9


action = quad(decay, 0, total, points=[d_cap])[0]
print(f" tunnelling, barrier {barrier} eV (rough), free mass:"
      f" log10(T) = {-2*action/np.log(10):.0f}")
resistivity = 1e15
relaxation = const.epsilon_0 * e_low * resistivity * 1e-2
print(f" low-k resistivity {resistivity:.0e} ohm cm (rough):"
      f" relaxation time {relaxation:.0f} s")
print("finished without a failed check")
```

It prints:

```
cap: eps 5.0, 10.0 nm; low-k: eps 2.5, 50.0 nm
bias 1.0 V; S = 22.0000 nm
exact C/area = 0.40246 fF/um^2 = 40.246 nF/cm^2
harmonic mean of eps = 3.33333
arithmetic mean of eps = 3.75000
geometric mean of eps = 3.53553
crossing-link eps found by root search (h=20 nm) = 3.33333
h=20 nm harmonic: node phi (V) = 0.00000, 0.27273, 0.63636, 1.00000
h=20 nm arithmetic: node phi (V) = 0.00000, 0.25000, 0.62500, 1.00000
interface potential = 0.09091 V
C/area (fF/um^2) and error (%) by grid and mean:
 h=20.0 nm harmonic   0.40246 0.0000
 h=20.0 nm arithmetic 0.41504 3.1250
 h=20.0 nm geometric  0.40884 1.5845
 h= 4.0 nm harmonic   0.40246 0.0000
 h= 4.0 nm arithmetic 0.40492 0.6098
 h= 4.0 nm geometric  0.40372 0.3129
 h= 0.8 nm harmonic   0.40246 0.0000
 h= 0.8 nm arithmetic 0.40295 0.1214
 h= 0.8 nm geometric  0.40271 0.0624
air gap for low-k, h=20.0 nm: arithmetic error 11.429 %
air gap for low-k, h=4.0 nm: arithmetic error 2.094 %
sinusoidal case: period 240 nm along the interface
link-drop error ratio, h=4 to h=2 nm: 8.001
 harmonic: max error (V) at h=4, 4/3, 4/9 nm: 1.67e-04, 1.86e-05, 2.07e-06; order 2.000
 arithmetic: max error (V) at h=4, 4/3, 4/9 nm: 3.61e-03, 1.26e-03, 4.26e-04; order 0.987
neglected effects (line metal 60 nm thick, 2D grid h=4 nm):
 width 1000 nm: plate 0.4025, 2D 0.4845 fF/um, excess 20 %, box 1.2 %
 width 40 nm: plate 0.0161, 2D 0.0812 fF/um, excess 404 %, box 1.3 %
 damaged skin 5.0 nm, eps 4.0 (rough): C changes +3.53 %
 Cu electron density 8.5e+22 cm^-3 (rough): screening length 0.0553 nm
 two Thomas-Fermi plates, electrons ending sharply: C changes -0.50 %
 eps drift 1e-04 per K (rough), 80 K warmer: C changes 0.8 % in size
 fields: cap 0.0909, low-k 0.1818 MV/cm
 breakdown 5.0 MV/cm (rough): 27.5 times the flat-plate low-k field
 tunnelling, barrier 3.0 eV (rough), free mass: log10(T) = -425
 low-k resistivity 1e+15 ohm cm (rough): relaxation time 221 s
finished without a failed check
```
